# Thermionic Mobility Limited by Grain Barriers in a Granular Film: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: low-field mobility limited by thermionic emission over one
# barrier per grain,
#     mu_b = q L exp(-E_b/kT) / sqrt(2 pi m kT)
# q: elementary charge, L: grain size, m: carrier mass, E_b: barrier height seen
# from the neutral grain interior, T: temperature. The mobility refers to the
# carrier density of the neutral interior. Example: holes in a polycrystalline
# germanium film (rough typical parameters). SI units inside unless stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
T = 300.0
kT = k_B * T
L = 50e-9
mass = 0.3 * m_e
E_b = 0.050 * q
acceptors = 5e23             # m^-3
eps = 16 * const.epsilon_0
mu_grain = 0.1               # m^2/Vs, inside a grain
light_mass = 0.043 * m_e
cm2 = 1e4                    # m^2/Vs to cm^2/Vs


def mobility_formula(barrier, temperature):
    thermal = k_B * temperature
    return q * L * np.exp(-barrier / thermal) / np.sqrt(2 * np.pi * mass * thermal)


def band_integrals(m, barrier, temperature=T):
    """Density and one-way flux over the barrier, Fermi level at the band edge,
    Boltzmann statistics, from integrals over wave vector."""
    thermal = k_B * temperature
    unit = np.sqrt(m * thermal) / hbar
    weighted = lambda s: s * np.exp(-s * s / 2)
    plane = 2 * np.pi * unit**2 * quad(weighted, 0, 12, epsabs=1e-13)[0]
    line = unit * quad(lambda s: np.exp(-s * s / 2), -12, 12, epsabs=1e-13)[0]
    s_min = np.sqrt(2 * barrier / thermal)
    above = quad(weighted, s_min, s_min + 12, epsabs=1e-14, epsrel=1e-12)[0]
    spin_and_phase_space = 2 / (2 * np.pi)**3
    density = spin_and_phase_space * plane * line
    flux = spin_and_phase_space * plane * above * unit * hbar * unit / m
    return density, flux


def mobility_from_fluxes(barrier, voltage, temperature=T):
    density, forward = band_integrals(mass, barrier - q * voltage / 2, temperature)
    backward = band_integrals(mass, barrier + q * voltage / 2, temperature)[1]
    return (forward - backward) * L / (density * voltage)


# Main result against the definition J = q n mu F
x_b = E_b / kT
boltzmann = np.exp(-x_b)
mu_b = mobility_formula(E_b, T)
v_R = np.sqrt(kT / (2 * np.pi * mass))
density_edge, flux_edge = band_integrals(mass, E_b)
assert abs(flux_edge / (density_edge * v_R * boltzmann) - 1) < 1e-8
assert abs(mobility_from_fluxes(E_b, 1e-4) / mu_b - 1) < 1e-5
assert abs(mu_b * cm2 - 137) < 1

# Larger field: equal splitting of the voltage gives a sinh law
field_high = 1e6             # V/m
u_high = q * field_high * L / (2 * kT)
field_factor = np.sinh(u_high) / u_high
assert abs(mobility_from_fluxes(E_b, field_high * L) / mu_b / field_factor - 1) < 1e-7

# Apparent activation energy from the flux mobility at two near temperatures
T_lo, T_hi = 299.0, 301.0
log_change = np.log(mobility_from_fluxes(E_b, 1e-4, T_hi)
                    / mobility_from_fluxes(E_b, 1e-4, T_lo))
slope_energy = log_change / (1 / (k_B * T_lo) - 1 / (k_B * T_hi))
activation = E_b - kT / 2
assert abs(slope_energy / activation - 1) < 1e-3

# Depletion layer on each side of the boundary, checked by integrating Poisson
width = np.sqrt(2 * eps * E_b / (q**2 * acceptors))
poisson_height = quad(lambda s: q**2 * acceptors / eps * s * width**2, 0, 1)[0]
assert abs(poisson_height / E_b - 1) < 1e-10
assert 2 * width < L


def profile(x):
    """Barrier energy in units of kT at distance x from the boundary."""
    return x_b * np.clip(1 - np.abs(x) / width, 0, None)**2


def grain_average(function):
    inner = quad(lambda s: function(profile(s * width)), 0, 1)[0]
    return (2 * width * inner + (L - 2 * width) * function(0.0)) / L


# Grain with its barrier: drift-diffusion resistance, quadrature and linear solve
resistance_factor = grain_average(np.exp)
nodes = 801
grid = np.linspace(-L / 2, L / 2, nodes)
h = grid[1] - grid[0]
dV = np.diff(profile(grid))
left_coef, right_coef = (1 - dV / 2) / h, (1 + dV / 2) / h
matrix = np.zeros((nodes, nodes))
rhs = np.zeros(nodes)
matrix[0, 0] = matrix[-1, -1] = 1
rhs[0] = 1                   # unit density on the left, zero on the right
for i in range(1, nodes - 1):
    matrix[i, i - 1] = left_coef[i - 1]
    matrix[i, i] = -right_coef[i - 1] - left_coef[i]
    matrix[i, i + 1] = right_coef[i]
carriers = np.linalg.solve(matrix, rhs)
current = left_coef[0] * carriers[0] - right_coef[0] * carriers[1]
assert abs(current * L * resistance_factor - 1) < 1e-3
mu_series = 1 / (1 / mu_b + resistance_factor / mu_grain)
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
free_path = mu_grain * mass / q * mean_speed
top_width = 2 * width * (1 - np.sqrt(1 - 1 / x_b))

# Carrier density averaged over the grain, relative to the neutral interior
density_ratio = grain_average(lambda v: np.exp(-v))


# Quantum transmission: energies in eV, lengths in nm
def transmission(energy, heights, step, m):
    c = 2 * m * q * 1e-18 / hbar**2
    a, b = np.ones_like(energy), np.zeros_like(energy)
    g, d = np.zeros_like(energy), np.ones_like(energy)
    for height in heights:
        k2 = c * (energy - height)
        k = np.sqrt(k2 + 0j)
        cs, sn = np.cos(k * step).real, (np.sin(k * step) / k).real
        a, b, g, d = (cs * a + sn * g, cs * b + sn * d,
                      -k2 * sn * a + cs * g, -k2 * sn * b + cs * d)
    k_out2 = c * energy
    return 4 * k_out2 / ((g - k_out2 * b)**2 + k_out2 * (a + d)**2)


E_test, V_test, a_test = 0.03, 0.05, 4.0
kappa = np.sqrt(2 * mass * q * (V_test - E_test)) / hbar * 1e-9
T_rect = 1 / (1 + V_test**2 * np.sinh(kappa * a_test)**2
              / (4 * E_test * (V_test - E_test)))
T_num = transmission(np.array([E_test]), [V_test] * 50, a_test / 50, mass)[0]
assert abs(T_num / T_rect - 1) < 1e-8


def quantum_ratio(m, slices):
    """Thermally averaged transmission divided by the classical value."""
    step = 2 * width / slices
    centres = -width + (np.arange(slices) + 0.5) * step
    heights = profile(centres) * kT / q
    dE = 0.00025
    energy = (np.arange(2000) + 0.5) * dE
    trans = transmission(energy, heights, step * 1e9, m)
    return np.sum(trans * np.exp(-energy * q / kT)) * dE * q / kT / boltzmann


tunnel_factor = quantum_ratio(mass, 600)
assert abs(quantum_ratio(mass, 300) / tunnel_factor - 1) < 2e-3
heavy_factor = quantum_ratio(100 * mass, 600)
assert abs(heavy_factor - 1) < 0.5 * abs(tunnel_factor - 1)


# Contact term: incoherent two-flux chain, one transmission for holes of all energies
def chain_transmission(planes):
    n = len(planes)
    system, source = np.zeros((2 * n, 2 * n)), np.zeros(2 * n)
    for i, t in enumerate(planes):
        system[2 * i, i] += 1              # right-going flux after plane i
        system[2 * i + 1, n + i] += 1      # left-going flux before plane i
        if i == 0:
            source[0], source[1] = t, 1 - t
        else:
            system[2 * i, i - 1] -= t
            system[2 * i + 1, i - 1] -= 1 - t
        if i < n - 1:
            system[2 * i, n + i + 1] -= 1 - t
            system[2 * i + 1, n + i + 1] -= t
    return np.linalg.solve(system, source)[n - 1]


scatterers = [0.9] * 10
added = (1 / chain_transmission(scatterers + [boltzmann] + scatterers)
         - 1 / chain_transmission(scatterers + scatterers))
assert abs(added / ((1 - boltzmann) / boltzmann) - 1) < 1e-9
contact_factor = 1 / (1 - boltzmann)

# Degeneracy: Fermi-Dirac density and response of the emitted flux
def fermi_half(eta):
    integrand = lambda s: 2 * s * s / (1 + np.exp(s * s - eta))
    return 2 / np.sqrt(np.pi) * quad(integrand, 0, 8)[0]


def emitted(eta):
    return quad(lambda e: np.log1p(np.exp(eta - e)), x_b, x_b + 40, epsabs=1e-13)[0]


eta = brentq(lambda y: density_edge * fermi_half(y) - acceptors, -10, 5)
response = np.log1p(np.exp(eta - x_b))
assert abs((emitted(eta + 1e-3) - emitted(eta - 1e-3)) / 2e-3 / response - 1) < 1e-5
degeneracy_factor = response / (boltzmann * fermi_half(eta))

# Light holes share the Fermi level and the barrier with the heavy holes
n_light, flux_light = band_integrals(light_mass, E_b)
two_band = ((flux_edge + flux_light) / (density_edge + n_light)
            / (flux_edge / density_edge))
r = light_mass / mass
light_factor = (1 + r) / (1 + r**1.5)
assert abs(two_band / light_factor - 1) < 1e-8


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (polycrystalline germanium film, rough values)")
show("Grain size", L * 1e9, "nm")
show("Hole mass / electron mass", mass / m_e)
show("Barrier", E_b / q * 1e3, "meV")
show("Temperature", T, "K")
show("Acceptor density", acceptors * 1e-6, "cm^-3")
show("Relative permittivity", eps / const.epsilon_0)
show("In-grain mobility", mu_grain * cm2, "cm2/Vs")
show("Light-hole mass / electron mass", light_mass / m_e)
print("MAIN RESULT")
show("Thermal energy kT", kT / q * 1e3, "meV")
show("Barrier / kT", x_b)
show("Emission velocity v_R", v_R * 100, "cm/s")
show("Prefactor q L / sqrt(2 pi m kT)", mu_b / boltzmann * cm2, "cm2/Vs")
show("Boltzmann factor", boltzmann)
show("Barrier mobility", mu_b * cm2, "cm2/Vs")
show("Barrier mobility", mu_b, "m2/Vs")
show("Same from flux integrals at 0.1 mV", mobility_from_fluxes(E_b, 1e-4) * cm2, "cm2/Vs")
print("SENSITIVITY")
for shift in (-5, 5):
    value = mobility_formula(E_b + shift * 1e-3 * q, T) * cm2
    show(f"Mobility, barrier {50 + shift} meV", value, "cm2/Vs")
for temp in (250, 350):
    show(f"Mobility at {temp} K", mobility_formula(E_b, temp) * cm2, "cm2/Vs")
show("Apparent activation energy", activation / q * 1e3, "meV")
print("NEGLECTED EFFECTS, each taken alone (depletion layers sharp-edged and free of holes)")
show("Depletion width per side", width * 1e9, "nm", 3)
show("Boundary charge density", 2 * width * acceptors * 1e-4, "cm^-2", 3)
show("Tunnelling and reflection factor", tunnel_factor, "", 3)
show("Same factor for 100 times the mass", heavy_factor, "", 3)
show("Mobility with tunnelling", mu_b * tunnel_factor * cm2, "cm2/Vs", 3)
show("Grain average of exp(V/kT)", resistance_factor, "", 3)
show("Series sum counting the barrier twice, not a valid mobility", mu_series * cm2, "cm2/Vs", 3)
show("Mean free path in grain", free_path * 1e9, "nm", 3)
show("Width of barrier top within kT", top_width * 1e9, "nm", 3)
show("Contact-term factor, one transmission for all holes", contact_factor, "", 3)
show("Mobility with contact term removed, same assumption (far too low)", mu_b * contact_factor * cm2, "cm2/Vs", 3)
show("Fermi level minus band edge, over kT", eta, "", 3)
show("Degeneracy factor", degeneracy_factor, "", 3)
show("Light-hole factor, classical emission", light_factor, "", 3)
show("Average / interior hole density", density_ratio, "", 3)
show("Mobility per average density", mu_b / density_ratio * cm2, "cm2/Vs", 3)
show("High field considered", field_high * 1e-8, "MV/cm", 3)
show("Voltage per grain at that field", field_high * L * 1e3, "mV", 3)
show("High-field factor, voltage split equally", field_factor, "", 3)
print("all tests passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 156, in <module>
    assert abs(quantum_ratio(mass, 300) / tunnel_factor - 1) < 2e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The second slice count put slice heights at the same values as points of the energy grid. There the wave number in a slice is zero, and the program formed sin(k d)/k as 0/0; the resulting undefined number made the convergence test fail, while the transmission formula itself was not at fault. The quotient is now computed with a sinc function, which has the correct limit at k = 0. Two tests are added, one for an energy exactly at the top of a rectangular barrier and one that every transmission is finite, and the quadrature of the emitted flux is given a tighter accuracy; no tested quantity or tolerance is changed.

Diff:

```diff
@@ -126,6 +126,7 @@
     for height in heights:
         k2 = c * (energy - height)
-        k = np.sqrt(k2 + 0j)
-        cs, sn = np.cos(k * step).real, (np.sin(k * step) / k).real
+        phase = np.sqrt(k2 + 0j) * step
+        cs = np.cos(phase).real
+        sn = step * np.sinc(phase / np.pi).real    # sin(k step)/k, finite at k = 0
         a, b, g, d = (cs * a + sn * g, cs * b + sn * d,
                       -k2 * sn * a + cs * g, -k2 * sn * b + cs * d)
@@ -138,6 +139,9 @@
 T_rect = 1 / (1 + V_test**2 * np.sinh(kappa * a_test)**2
               / (4 * E_test * (V_test - E_test)))
-T_num = transmission(np.array([E_test]), [V_test] * 50, a_test / 50, mass)[0]
-assert abs(T_num / T_rect - 1) < 1e-8
+k_top = np.sqrt(2 * mass * q * V_test) / hbar * 1e-9
+T_top = 1 / (1 + (k_top * a_test)**2 / 4)          # energy exactly at the top
+T_num = transmission(np.array([E_test, V_test]), [V_test] * 50, a_test / 50, mass)
+assert abs(T_num[0] / T_rect - 1) < 1e-8
+assert abs(T_num[1] / T_top - 1) < 1e-8
 
 
@@ -150,4 +154,5 @@
     energy = (np.arange(2000) + 0.5) * dE
     trans = transmission(energy, heights, step * 1e9, m)
+    assert np.all(np.isfinite(trans))
     return np.sum(trans * np.exp(-energy * q / kT)) * dE * q / kT / boltzmann
 
@@ -190,5 +195,6 @@
 
 def emitted(eta):
-    return quad(lambda e: np.log1p(np.exp(eta - e)), x_b, x_b + 40, epsabs=1e-13)[0]
+    supply = lambda e: np.log1p(np.exp(eta - e))
+    return quad(supply, x_b, x_b + 40, epsabs=1e-13, epsrel=1e-11)[0]
 
 
```

After the repair:

```
INPUTS (polycrystalline germanium film, rough values)
Grain size: 50 nm
Hole mass / electron mass: 0.3
Barrier: 50 meV
Temperature: 300 K
Acceptor density: 5e+17 cm^-3
Relative permittivity: 16
In-grain mobility: 1000 cm2/Vs
Light-hole mass / electron mass: 0.043
MAIN RESULT
Thermal energy kT: 25.85 meV
Barrier / kT: 1.934
Emission velocity v_R: 4.911e+06 cm/s
Prefactor q L / sqrt(2 pi m kT): 949.9 cm2/Vs
Boltzmann factor: 0.1446
Barrier mobility: 137.3 cm2/Vs
Barrier mobility: 0.01373 m2/Vs
Same from flux integrals at 0.1 mV: 137.3 cm2/Vs
SENSITIVITY
Mobility, barrier 45 meV: 166.6 cm2/Vs
Mobility, barrier 55 meV: 113.2 cm2/Vs
Mobility at 250 K: 102.2 cm2/Vs
Mobility at 350 K: 167.6 cm2/Vs
Apparent activation energy: 37.07 meV
NEGLECTED EFFECTS, each taken alone (depletion layers sharp-edged and free of holes)
Depletion width per side: 13.3 nm
Boundary charge density: 1.33e+12 cm^-2
Tunnelling and reflection factor: 1.35
Same factor for 100 times the mass: 1.05
Mobility with tunnelling: 185 cm2/Vs
Grain average of exp(V/kT): 1.68
Series sum counting the barrier twice, not a valid mobility: 112 cm2/Vs
Mean free path in grain: 33.5 nm
Width of barrier top within kT: 8.11 nm
Contact-term factor, one transmission for all holes: 1.17
Mobility with contact term removed, same assumption (far too low): 161 cm2/Vs
Fermi level minus band edge, over kT: -2.07
Degeneracy factor: 1.03
Light-hole factor, classical emission: 1.08
Average / interior hole density: 0.79
Mobility per average density: 174 cm2/Vs
High field considered: 0.01 MV/cm
Voltage per grain at that field: 50 mV
High-field factor, voltage split equally: 1.16
all tests passed
```
